**One-sixth-power trap growth tested against full rate equations**

The program tests $N=[2\Gamma(2/3)/\Gamma(7/6)\,K\kappa^2N_0^2]^{1/3}(Dt)^{1/6}$ for the density $N$ of broken Si-H bonds. Here $N_0$ is the initial bond density, $\kappa$ the ratio of breaking to recapture constants, $K$ the equilibrium ratio of H$_2$ density to squared H density, and $D$ the diffusivity of H$_2$. It integrates the equations for bonds, atoms and molecules without assuming quasi-equilibrium or a power law. It asserts the exponent, prefactor and effective depth, the agreement of two conversion routes, the $\kappa^{2/3}$ scaling and the one-quarter power for diffusing atoms. Further assertions cover a discretized form of the positive kernel used for uniqueness, recovery after stress, and the late limits of sealed and open gates without bond loss. In the ideal case the output shows an exponent of 0.1666 at 1000 s and agreement with the prefactor to better than 0.01%. The device example assumes that broken bonds capture H$_2$ far faster than encounters at the stated $D$ allow, which would require much faster H$_2$ motion near the interface. Under this assumption, loss of intact bonds and the other included effects give an exponent of 0.161 and a trap density 3.8% below the law. With the ideal rates and bond loss, the ten-year results differ by more than a factor of ten between sealed and open gates; they neglect the field of the trapped charge.

## Numerical verification

```python
"""Reaction-diffusion model of bias-temperature instability.
Result under test: with interface reactions in quasi-equilibrium and H2
diffusing into a deep medium, the density N of broken Si-H bonds obeys
  N = [2 Gamma(2/3)/Gamma(7/6) * K kappa^2 N0^2]^(1/3) * (D t)^(1/6).
N0: initial bonds (cm^-2); kappa: breaking/recapture constant (cm^-3);
K: [H2]/[H]^2 at equilibrium (cm^3); D: diffusivity of H2 (cm^2/s).
The law is compared with integration of the full rate equations for
bonds, atomic H and H2. Lengths are in cm and times in s throughout.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import toeplitz
from scipy.special import betainc, gamma

BONDS = 5e12          # N0
D_MOL = 1e-14         # effective H2 diffusivity
D_ATOM = 1e-6         # atomic H diffusivity
KAPPA = 2e10
K_EQ = 3e-7
RADIUS = 3e-8         # encounter radius
GATE = 1e-5           # gate thickness
OXIDE = 2e-7          # oxide thickness
FIELD = 8.0           # oxide field, MV/cm
HOLES = 1e11          # assumed constant trapped-hole density
D_FAST = 1e-9         # rough H2 diffusivity of plain silica near 400 K
STRESS = 1000.0
DECADE = 10 * constants.Julian_year
DEEP = 1e-4           # deep medium for runs of about 1000 s


def rates(d_atom, k_eq, kappa, recapture, pickup, pairing=0.0, reach=None):
    """Rate constants obeying detailed balance; reach = cells with pairing."""
    return dict(D=d_atom, K=k_eq, F=kappa * recapture, R=recapture,
                a=pickup, b=pickup / (k_eq * kappa), pair=pairing,
                reach=reach)


def evolve(p, length, times, refine=1, open_top=False, deplete=False,
           start=None):
    """Finite volumes; returns N, H and H2 at the interface, full state."""
    growth, cell = 1 + 0.08 / refine, 5e-9 / refine
    n = int(np.ceil(np.log(1 + length * (growth - 1) / cell)
                    / np.log(growth)))
    dx = growth ** np.arange(n)
    dx *= length / dx.sum()
    gap = 0.5 * (dx[1:] + dx[:-1])
    ih = np.arange(1, n + 1)
    ic = ih + n
    linear = np.zeros((2 * n + 1, 2 * n + 1))
    for idx, diff in ((ih, p["D"]), (ic, D_MOL)):
        i, j = idx[:-1], idx[1:]
        linear[i, i] -= diff / gap / dx[:-1]
        linear[i, j] += diff / gap / dx[:-1]
        linear[j, j] -= diff / gap / dx[1:]
        linear[j, i] += diff / gap / dx[1:]
    if open_top:      # H2 leaves at the top, atomic H does not
        linear[-1, -1] -= 2 * D_MOL / dx[-1] ** 2
    front = np.array([0, 1, n + 1])
    stoich = np.array([[1, 1], [1 / dx[0], -1 / dx[0]], [0, 1 / dx[0]]])
    pair = np.zeros(n)
    pair[:p["reach"]] = p["pair"]
    dep = float(deplete)

    def rhs(t, y):
        broken, h, c = y[front]
        intact = BONDS - dep * broken
        breaking = p["F"] * intact - p["R"] * broken * h
        picking = p["a"] * h * intact - p["b"] * broken * c
        out = linear @ y
        out[front] += stoich @ np.array([breaking, picking])
        events = pair * (y[ih] ** 2 - y[ic] / p["K"])
        out[ih] -= 2 * events
        out[ic] += events
        return out

    def jacobian(t, y):
        broken, h, c = y[front]
        intact = BONDS - dep * broken
        grad = np.array([
            [-p["F"] * dep - p["R"] * h, -p["R"] * broken, 0.0],
            [-p["a"] * h * dep - p["b"] * c, p["a"] * intact,
             -p["b"] * broken]])
        jac = linear.copy()
        jac[np.ix_(front, front)] += stoich @ grad
        jac[ih, ih] -= 4 * pair * y[ih]
        jac[ih, ic] += 2 * pair / p["K"]
        jac[ic, ih] += 2 * pair * y[ih]
        jac[ic, ic] -= pair / p["K"]
        return jac

    y0 = np.zeros(2 * n + 1) if start is None else start
    atol = np.concatenate([[1e3], np.full(n, 1e4), np.full(n, 1e8)])
    sol = solve_ivp(rhs, (0.0, times[-1]), y0, method="BDF", t_eval=times,
                    jac=jacobian, rtol=1e-6, atol=atol)
    assert sol.success, sol.message
    return sol.y[0], sol.y[1], sol.y[n + 1], sol.y


def around(t):
    return [t / 1.1, t, 1.1 * t]


def slope(three):
    return np.log(three[2] / three[0]) / np.log(1.21)


def close(value, target, tol):
    return abs(value / target - 1) < tol


# Closed-form law
source = K_EQ * KAPPA ** 2 * BONDS ** 2
depth_factor = gamma(2 / 3) / gamma(7 / 6)


def law(t):
    return (2 * depth_factor * source * np.sqrt(D_MOL * t)) ** (1 / 3)


# Fast reactions and rare atomic H, with the same K*kappa^2
ideal = rates(D_MOL, K_EQ * 1e4, KAPPA / 100, 1e-8, 1e-8)
N_ideal, _, c_ideal, state = evolve(ideal, DEEP, around(10) + around(STRESS))
N_fine = evolve(ideal, DEEP, around(STRESS), refine=2)[0]
grid_shift = N_ideal[4] / N_fine[1] - 1
n_ideal = slope(N_ideal[3:])
depth = N_ideal[4] / (2 * c_ideal[4])
assert abs(grid_shift) < 3e-3
assert close(N_fine[1], law(STRESS), 5e-3)
assert close(N_ideal[1], law(10), 1e-2)
assert abs(n_ideal - 1 / 6) < 1e-3
assert close(depth, depth_factor * np.sqrt(D_MOL * STRESS), 1e-2)

# Pairing 2H <-> H2 at the interface instead of pick-up at a bond
paired = rates(D_MOL, K_EQ * 1e4, KAPPA / 100, 1e-8, 0.0, 10.0, 1)
N_paired = evolve(paired, DEEP, around(STRESS))[0]
assert close(N_paired[1], law(STRESS), 5e-3)
assert abs(slope(N_paired) - 1 / 6) < 1e-3

# Eight times kappa must give four times N
strong = rates(D_MOL, K_EQ * 1e4, 8 * KAPPA / 100, 1e-8, 1e-8)
kappa_gain = evolve(strong, DEEP, [STRESS])[0][0] / N_ideal[4]
assert close(kappa_gain, 4, 5e-3)

# Without conversion to H2 the atoms diffuse: one-quarter power
atomic = rates(D_MOL, K_EQ, KAPPA, 1e-8, 0.0)
N_atomic = evolve(atomic, DEEP, around(STRESS))[0]
n_atomic = slope(N_atomic)
law_atomic = np.sqrt(KAPPA * BONDS * np.sqrt(D_MOL * STRESS)
                     * gamma(3 / 4) / gamma(5 / 4))
assert abs(n_atomic - 0.25) < 2e-3
assert close(N_atomic[1], law_atomic, 1e-2)

# Positive definiteness of |t-s|^(-1/2), integrated over pairs of cells
lag = np.arange(200.0)
kernel = 4 / 3 * ((lag + 1) ** 1.5 - 2 * lag ** 1.5 + abs(lag - 1) ** 1.5)
lowest = np.linalg.eigvalsh(toeplitz(kernel))[0]
assert lowest > 0

# Recovery after the stress: breaking and pick-up are switched off
rest = dict(ideal, F=0.0, a=0.0)
rest_times = np.array([1.0, STRESS])
left = evolve(rest, DEEP, rest_times, start=state[:, 4])[0] / N_ideal[4]
ratio = rest_times / STRESS
left_law = (1 + ratio) ** (1 / 6) * betainc(2 / 3, 0.5, 1 / (1 + ratio))
assert np.all(abs(left - left_law) < 5e-3)

# Finite gate, sealed or open to H2 at its top, without bond depletion
sealed = evolve(ideal, GATE, around(STRESS) + around(1e4) + [DECADE])[0]
opened = evolve(ideal, GATE, around(STRESS) + around(1e6),
                open_top=True)[0]
assert abs(slope(sealed[:3]) - 1 / 6) < 2e-3
assert close(sealed[6], (2 * source * GATE) ** (1 / 3), 5e-3)
assert abs(slope(opened[3:]) - 1 / 3) < 1e-2
assert close(opened[4], (6 * source * D_MOL * 1e6 / GATE) ** (1 / 3), 2e-2)

# Bond depletion, and ten years in three kinds of medium
N_dep = evolve(ideal, 0.05, around(STRESS) + [DECADE], deplete=True)[0]
ten_sealed = evolve(ideal, GATE, [DECADE], deplete=True)[0][0]
ten_open = evolve(ideal, GATE, [DECADE], deplete=True, open_top=True)[0][0]
n_dep = slope(N_dep[:3])
assert N_dep[1] < N_ideal[4] and n_dep < n_ideal
assert ten_sealed < N_dep[3] < ten_open < BONDS

# Worked device: depletion, sealed gate, atomic H at its encounter limit.
# Detailed balance then puts H2 capture far above the limit set by D_MOL;
# this assumes much faster H2 motion near the interface.
touch = 2 * np.pi * D_ATOM * RADIUS
device = rates(D_ATOM, K_EQ, KAPPA, touch, touch, 2 * touch)
early = 3e-3
times = [early] + around(10) + around(STRESS)
N_dev, h_dev, c_dev, _ = evolve(device, GATE, times, deplete=True)
N_nopair = evolve(dict(device, pair=0.0), GATE, times, deplete=True)[0]
N_nodep = evolve(device, GATE, times)[0]
N_end, n_end = N_dev[5], slope(N_dev[4:])
growth_rate = n_end * N_end / STRESS
early_rate = 2 * device["F"] * BONDS     # each freed H breaks a second bond
onset = (law(1.0) / early_rate) ** 1.2
assert close(N_dev[0], early_rate * early, 3e-2)
assert close(N_end, law(STRESS), 0.08)
assert abs(n_end - 1 / 6) < 0.012
assert abs(N_end / N_nopair[5] - 1) < 0.03

# Electrical size of the result and of neglected effects
eps_ox = 3.9 * constants.epsilon_0
sheet = constants.e * N_end * 1e4
shift_mV = 1e3 * sheet * OXIDE * 1e-2 / eps_ox
field_change = sheet / eps_ox * 1e-8
n_holes = slope(N_dev[4:] + HOLES)
leak = D_ATOM * h_dev[5] / GATE / growth_rate
assert n_holes < n_end

print(f"N0 {BONDS:.1e} cm^-2; stress time {STRESS:.0f} s")
print(f"D(H2) {D_MOL:.0e}, D(H) {D_ATOM:.0e} cm^2/s")
print(f"kappa {KAPPA:.1e} cm^-3; K {K_EQ:.1e} cm^3")
print(f"S = K kappa^2 N0^2: {source:.3e} cm^-7")
print(f"gate {GATE*1e7:.0f} nm; oxide {OXIDE*1e7:.0f} nm")
print(f"encounter radius {RADIUS*1e7:.1f} nm")
print(f"recapture = pick-up constant: {touch:.3e} cm^3/s")
print(f"bond-breaking constant kF: {device['F']:.3e} s^-1")
print(f"Gamma(2/3)/Gamma(7/6): {depth_factor:.4f}")
print(f"sqrt(D t) at end of stress: {np.sqrt(D_MOL*STRESS)*1e7:.2f} nm")
print(f"law, N at 1 s: {law(1.0):.4e} cm^-2")
print(f"law, N at 1000 s: {law(STRESS):.4e} cm^-2")
print(f"ideal rate equations, N at 1000 s: {N_ideal[4]:.4e} cm^-2")
print(f"ideal, refined grid: {N_fine[1]:.4e} cm^-2")
print(f"grid shift of N: {100*grid_shift:.3f} %")
print(f"ideal exponent at 1000 s: {n_ideal:.5f}")
print(f"ideal effective depth: {depth*1e7:.2f} nm")
print(f"pairing route, N at 1000 s: {N_paired[1]:.4e} cm^-2")
print(f"gain of N for 8 kappa: {kappa_gain:.4f}")
print(f"exponent if only atoms diffuse: {n_atomic:.5f}")
print(f"lowest kernel eigenvalue (unit cells): {lowest:.3f}")
print(f"left after 1 s of rest: {left[0]:.4f}; formula {left_law[0]:.4f}")
print(f"left after 1000 s rest: {left[1]:.4f}; formula {left_law[1]:.4f}")
print(f"device N at 10 s: {N_dev[2]:.3e} cm^-2")
print(f"device exponent at 10 s: {slope(N_dev[1:4]):.4f}")
print(f"device N at 1000 s: {N_end:.3e} cm^-2")
print(f"device exponent at 1000 s: {n_end:.4f}")
print(f"device N relative to law: {N_end/law(STRESS):.4f}")
print(f"device H at interface: {h_dev[5]:.3e} cm^-3")
print(f"device H2 at interface: {c_dev[5]:.3e} cm^-3")
print(f"threshold shift, upper bound: {shift_mV:.1f} mV")
print(f"crossing of early line and law: {onset:.2f} s")
print(f"broken fraction N/N0: {100*N_end/BONDS:.2f} %")
print(f"ideal with depletion, N change: {100*(N_dep[1]/N_ideal[4]-1):.2f} %")
print(f"ideal with depletion, exponent: {n_dep:.4f}")
print(f"device without depletion / law: {N_nodep[5]/law(STRESS):.4f}")
print(f"pairing in gate changes N by {100*(N_end/N_nopair[5]-1):.3f} %")
print(f"H leak if top unsealed / growth rate: {leak:.0f}")
print(f"gate crossing time L^2/D: {GATE**2/D_MOL:.1e} s")
print(f"same for D = {D_FAST:.0e} cm^2/s: {GATE**2/D_FAST:.2f} s")
print(f"sealed gate exponent at 1000 s: {slope(sealed[:3]):.4f}")
print(f"sealed gate exponent at 1e4 s: {slope(sealed[3:6]):.4f}")
print(f"sealed gate limit, no depletion: {sealed[6]:.3e} cm^-2")
print(f"open gate exponent at 1e6 s, no depletion: {slope(opened[3:]):.4f}")
print(f"10 years, law: {law(DECADE):.3e} cm^-2")
print(f"10 years, deep medium, depletion: {N_dep[3]:.3e} cm^-2")
print(f"10 years, sealed gate, depletion: {ten_sealed:.3e} cm^-2")
print(f"10 years, open gate, depletion: {ten_open:.3e} cm^-2")
print(f"field of trapped charge: {field_change:.3f} MV/cm")
print(f"share of {FIELD:.0f} MV/cm stress: {100*field_change/FIELD:.2f} %")
print(f"exponent with {HOLES:.0e} cm^-2 fixed holes: {n_holes:.4f}")
print("PASS")
```

Running it gives:

```
N0 5.0e+12 cm^-2; stress time 1000 s
D(H2) 1e-14, D(H) 1e-06 cm^2/s
kappa 2.0e+10 cm^-3; K 3.0e-07 cm^3
S = K kappa^2 N0^2: 3.000e+39 cm^-7
gate 100 nm; oxide 2 nm
encounter radius 0.3 nm
recapture = pick-up constant: 1.885e-13 cm^3/s
bond-breaking constant kF: 3.770e-03 s^-1
Gamma(2/3)/Gamma(7/6): 1.4596
sqrt(D t) at end of stress: 31.62 nm
law, N at 1 s: 9.5675e+10 cm^-2
law, N at 1000 s: 3.0255e+11 cm^-2
ideal rate equations, N at 1000 s: 3.0254e+11 cm^-2
ideal, refined grid: 3.0255e+11 cm^-2
grid shift of N: -0.005 %
ideal exponent at 1000 s: 0.16663
ideal effective depth: 46.15 nm
pairing route, N at 1000 s: 3.0253e+11 cm^-2
gain of N for 8 kappa: 4.0000
exponent if only atoms diffuse: 0.24991
lowest kernel eigenvalue (unit cells): 1.266
left after 1 s of rest: 0.9752; formula 0.9757
left after 1000 s rest: 0.4648; formula 0.4651
device N at 10 s: 1.292e+11 cm^-2
device exponent at 10 s: 0.2347
device N at 1000 s: 2.912e+11 cm^-2
device exponent at 1000 s: 0.1612
device N relative to law: 0.9625
device H at interface: 3.230e+11 cm^-3
device H2 at interface: 3.133e+16 cm^-3
threshold shift, upper bound: 27.0 mV
crossing of early line and law: 3.06 s
broken fraction N/N0: 5.82 %
ideal with depletion, N change: -3.73 %
ideal with depletion, exponent: 0.1603
device without depletion / law: 0.9998
pairing in gate changes N by 0.089 %
H leak if top unsealed / growth rate: 688
gate crossing time L^2/D: 1.0e+04 s
same for D = 1e-09 cm^2/s: 0.10 s
sealed gate exponent at 1000 s: 0.1665
sealed gate exponent at 1e4 s: 0.0111
sealed gate limit, no depletion: 3.915e+11 cm^-2
open gate exponent at 1e6 s, no depletion: 0.3373
10 years, law: 2.496e+12 cm^-2
10 years, deep medium, depletion: 1.858e+12 cm^-2
10 years, sealed gate, depletion: 3.718e+11 cm^-2
10 years, open gate, depletion: 4.765e+12 cm^-2
field of trapped charge: 0.135 MV/cm
share of 8 MV/cm stress: 1.69 %
exponent with 1e+11 cm^-2 fixed holes: 0.1200
PASS
```
